# Static Susceptibility of a Quantum Quartic Oscillator by Path-Integral Monte Carlo

## What dimensions and symmetry allow

A particle of mass $m$ moves in one dimension under a uniform force $f$:

$$H=\frac{p^2}{2m}+V(x)-fx,\qquad V(x)=\frac{k x^2}{2}+\frac{g x^4}{4},\qquad g>0 .$$

We want its static susceptibility $\chi=\partial\langle x\rangle/\partial f$ at $f=0$ and inverse temperature $\beta=1/k_BT$. Since $V$ is even, $\langle x\rangle=0$ at $f=0$, and for a weak force $\langle x\rangle=\chi f$. The unit of $\chi$ is length squared per energy, which is also the unit of $\beta\langle x^2\rangle$.

In classical statistics the two are equal. The momentum integral cancels from the average, and

$$\frac{\partial}{\partial f}\,\frac{\int x\,e^{-\beta(V-fx)}dx}{\int e^{-\beta(V-fx)}dx}\bigg|_{f=0}=\beta\langle x^2\rangle .$$

In quantum statistics $\hbar$ and $m$ enter through $\Lambda=\hbar^2/m$, with unit energy times length squared. The combination $\beta^2\Lambda$ has the unit of a susceptibility, so any difference must have the form

$$\beta\langle x^2\rangle-\chi=\beta^2\Lambda\;\Phi\!\left(\beta^2\Lambda k,\ \beta^3\Lambda^2 g\right),$$

with $\Phi$ a pure function. Dimensions do not give $\Phi$. Two beads on a ring already show where it comes from.

## Two beads by hand

A quantum particle at temperature $T$ can be represented by a closed path of $P$ positions, or beads, joined by springs; the derivation follows below. For $P=2$, with $g=0$ and $k>0$, the weight of a path is $e^{-S}$ with

$$S=\frac{2}{\beta\Lambda}(x_1-x_2)^2+\frac{\beta k}{4}(x_1^2+x_2^2)-\frac{\beta f}{2}(x_1+x_2).$$

Use the centroid $\bar x=(x_1+x_2)/2$ and the separation $d=x_1-x_2$. Then $x_1^2+x_2^2=2\bar x^2+d^2/2$, and

$$S=\frac{\beta k}{2}\bar x^2-\beta f\bar x+\left(\frac{2}{\beta\Lambda}+\frac{\beta k}{8}\right)d^2 .$$

The force acts on the centroid and leaves $d$ alone. Completing the square gives $\langle\bar x\rangle=f/k$, so $\chi=1/k$. At $f=0$ the centroid variance is $\langle\bar x^2\rangle=1/(\beta k)$, hence $\chi=\beta\langle\bar x^2\rangle$.

The equal-time variance is that of one bead. Averaged over both beads, $(x_1^2+x_2^2)/2=\bar x^2+d^2/4$. A weight $e^{-\alpha d^2}$ has variance $1/(2\alpha)$, so

$$\beta\langle x^2\rangle-\chi=\frac{\beta}{4}\,\frac{1}{4/(\beta\Lambda)+\beta k/4}=\frac{\beta^2\Lambda}{16+\beta^2\Lambda k}.$$

This has the predicted form. The excess is the spread of the path about its centroid, to which a static force does not couple.

Take $u=\beta\sqrt{\Lambda k}=4$. Then $k\chi=1$ and $k\beta\langle x^2\rangle=1+16/32=1.5$. The continuum result derived below is $(u/2)\coth(u/2)\approx2.07$, so two beads are too few for the variance at this temperature, although $\chi$ is already right for the harmonic case.

One Monte Carlo step can also be done by hand. Let $\beta=1$, $k=1$, $g=4$. Propose paths from the harmonic weight above and correct for the quartic part $W=\tfrac12(x_1^4+x_2^4)$. Suppose the path is $(1,0)$, with $W=1/2$, and the proposal is $(1,1)$, with $W'=1$. It is accepted with probability $e^{-1/2}\approx0.61$. If it is rejected, the old path is counted again, adding $\bar x^2=1/4$ to one sum and $(x_1^2+x_2^2)/2=1/2$ to the other. The two sums estimate different physical quantities.

## The continuum statement

To differentiate $e^{-\beta H}$ with respect to $f$ we must respect $[H,x]\neq0$. Let $A(s)=\partial_f e^{-sH}$. Differentiating $\partial_s e^{-sH}=-He^{-sH}$ with respect to $f$, and using $\partial_fH=-x$, gives

$$\frac{dA}{ds}=-HA+x\,e^{-sH},\qquad A(0)=0,$$

whose solution, as substitution confirms, is $A(s)=\int_0^s d\tau\,e^{-(s-\tau)H}xe^{-\tau H}$. Cyclic invariance of the trace gives $\partial_fZ=\beta Z\langle x\rangle$ for $Z=\mathrm{Tr}\,e^{-\beta H}$. Differentiating $\langle x\rangle=\mathrm{Tr}(xe^{-\beta H})/Z$ then yields

$$\chi=\int_0^\beta d\tau\,C(\tau)-\beta\langle x\rangle^2,\qquad C(\tau)=\frac{1}{Z}\mathrm{Tr}\!\left(e^{-(\beta-\tau)H}xe^{-\tau H}x\right).$$

Here $\tau$ is an inverse energy; $\hbar\tau$ is the imaginary time. At $f=0$ the last term vanishes. The equal-time variance is $C(0)$, while $\chi$ is the area under $C$.

With energies $E_n$, probabilities $p_n=e^{-\beta E_n}/Z$ and matrix elements $x_{nm}$, the integral becomes

$$\chi=\sum_{nm}|x_{nm}|^2\frac{p_n-p_m}{E_m-E_n},$$

where a term with equal energies takes its limit $\beta p_n$. Put $a=\beta(E_m-E_n)/2$. Then $p_n-p_m=(p_n+p_m)\tanh a$, and

$$\chi=\sum_{nm}w_{nm}\frac{\tanh a}{a},\qquad \beta\langle x^2\rangle=\sum_{nm}w_{nm},\qquad w_{nm}=\frac{\beta}{2}(p_n+p_m)|x_{nm}|^2 .$$

Since $\tanh a/a\le1$, it follows that $\chi\le\beta\langle x^2\rangle$.

An upper bound on the gap comes from the double commutator. From $[H,x]=-i\hbar p/m$ we get $[x,[H,x]]=\hbar^2/m=\Lambda$. Its thermal average in the energy basis is

$$\Lambda=\sum_{nm}|x_{nm}|^2(p_n-p_m)(E_m-E_n),\qquad\text{so}\qquad \frac{\beta^2\Lambda}{12}=\sum_{nm}w_{nm}\frac{a\tanh a}{3}.$$

It remains to show $1-\tanh a/a\le a\tanh a/3$. Both sides are even in $a$, so take $a>0$ and multiply by $3a\cosh a$. The condition becomes $(3+a^2)\sinh a-3a\cosh a\ge0$. The coefficient of $a^{2j+1}$ in its power series is $4j(j-1)/(2j+1)!$, which is never negative. Therefore

$$0\le\beta\langle x^2\rangle-\chi\le\frac{\beta^2\hbar^2}{12m}.$$

The two sides of the inequality first differ at order $a^4$, so the upper bound is approached when $\beta$ times the relevant level spacings is small.

In the opposite limit, $T\to0$, only the ground state is occupied and $\chi\to2\sum_{n>0}|x_{0n}|^2/(E_n-E_0)$, a finite number. Meanwhile $\beta\langle x^2\rangle$ grows as $1/T$, because zero-point motion remains.

For the harmonic oscillator $x$ connects neighbouring levels, all with $|a|=u/2$ and $u=\beta\hbar\omega$. The sum rule becomes $\Lambda=2\hbar\omega\langle x^2\rangle\tanh(u/2)$. With $\Lambda=(\hbar\omega)^2/k$ this gives

$$\beta\langle x^2\rangle=\frac{u}{2k}\coth\frac u2,\qquad \chi=\beta\langle x^2\rangle\,\frac{\tanh(u/2)}{u/2}=\frac1k .$$

## From the trace to $P$ beads

Split $e^{-\beta H}$ into $P$ factors with $\epsilon=\beta/P$, and approximate each by $e^{-\epsilon V/2}e^{-\epsilon p^2/2m}e^{-\epsilon V/2}$, with $V-fx$ in place of $V$ when a force acts. The kinetic factor has the kernel

$$\langle x|e^{-\epsilon p^2/2m}|x'\rangle=\frac{1}{\sqrt{2\pi\epsilon\Lambda}}\,e^{-(x-x')^2/(2\epsilon\Lambda)} .$$

Inserting position states between the factors and closing the trace, $x_{P+1}=x_1$, gives the weight $e^{-S+\beta f\bar x}$, where

$$S=\sum_{j=1}^P\left[\frac{P}{2\beta\Lambda}(x_{j+1}-x_j)^2+\frac{\beta}{P}V(x_j)\right],\qquad \bar x=\frac1P\sum_jx_j .$$

For $P=2$ each spring is counted twice, which reproduces the coefficient used above. Since $\langle x\rangle=\beta^{-1}\,\partial_f\ln Z_P$, a second derivative with respect to $f$ gives, at $f=0$,

$$\chi_P=\beta\langle\bar x^2\rangle=\frac{\beta}{P}\sum_{j=0}^{P-1}C_j,\qquad C_j=\langle x_{i+j}x_i\rangle .$$

The second form expands the square and uses the equivalence of all beads. It is the discrete version of the time integral, and it holds at each finite $P$. The gap is $\beta$ times the average of $\frac1P\sum_j(x_j-\bar x)^2$.

What depends on $P$ is the distribution. The symmetric splitting has an error of order $\epsilon^3$ per factor. Over $P$ factors this adds up to order $P\epsilon^3$, which falls as $1/P^2$ at fixed temperature. Lower temperatures need more beads. In the harmonic case the springs do not involve $\bar x$ and $\sum_jx_j^2=P\bar x^2+\sum_j(x_j-\bar x)^2$, so $\chi_P=1/k$ for each $P$.

## The sampler in general

Let $G$ be the Gaussian path distribution obtained by replacing $V$ with $\kappa x^2/2$, $\kappa>0$. The required distribution is proportional to $Ge^{-W}$, with

$$W=\frac{\beta}{P}\sum_j\left[\frac{k-\kappa}{2}x_j^2+\frac g4x_j^4\right].$$

The Gaussian separates into the Fourier modes of the ring. Mode $l$ has inverse variance

$$A_l=\frac{4P}{\beta\Lambda}\sin^2\frac{\pi l}{P}+\frac{\beta\kappa}{P},$$

so a path is drawn by giving each normalized real mode an independent normal amplitude of variance $1/A_l$.

1. Choose $\kappa$. For a single well, a good value equates it to the Gaussian average of $V''$: $\kappa=k+3g\sigma^2$, where $\sigma^2=\frac{\sqrt{\kappa\Lambda}}{2\kappa}\coth\frac{\beta\sqrt{\kappa\Lambda}}{2}$ is the harmonic variance.
2. From the path $x$, propose $x'=\sqrt{1-s^2}\,x+s\,\xi$, with $\xi$ drawn from $G$ and $0<s\le1$.
3. Accept with probability $\min(1,e^{W-W'})$; otherwise keep $x$.
4. After burn-in, accumulate $\bar x^2$, $\frac1P\sum_jx_j^2$ and their difference at each step.

Step 2 is reversible with respect to $G$. If $x$ has covariance $\Sigma$, then $x'$ has covariance $(1-s^2)\Sigma+s^2\Sigma=\Sigma$, and the cross-covariance is $\sqrt{1-s^2}\,\Sigma$, which is unchanged when $x$ and $x'$ are exchanged. The acceptance rule supplies the factor $e^{-W}$, so detailed balance holds for $Ge^{-W}$. The choice of $\kappa$ affects efficiency, not the distribution sampled.

Efficiency does have a limit. For $\kappa>k$, each bracket in $W$ is smallest at $x_j^2=(\kappa-k)/g$, so $W\ge-\beta(\kappa-k)^2/(4g)$. When this number is large and negative, the factor $e^{-W}$ can be much larger on some paths than on typical proposals. The bound only allows this; the acceptance is set by how much $W$ changes in a step, which depends on how far $V$ is from the reference parabola and on $s$. In a deep double well with $s$ near 1 most proposals are rejected. A smaller $s$ raises the acceptance but makes successive paths more alike, so either way a longer run is needed for the same error bar.

## A soft mode in a gate dielectric

Consider one polar displacement coordinate per unit cell, with round parameters in the rough regime of a thin SrTiO$_3$ film in a cryogenic gate stack: $m=24$ u, mode charge $Z^*=7$, cell edge $0.39$ nm, $k=40$ eV/nm², $g=10^5$ eV/nm⁴. Then $\Lambda=1.7417\times10^{-6}$ eV nm², and the first level spacing is 10.49 meV.

Neighbouring cells act through a mean force $J\langle x\rangle$, with $J=45$ eV/nm² held fixed at all temperatures. In a macroscopic field $E$,

$$\langle x\rangle=\chi\,(Z^*eE+J\langle x\rangle)\quad\Rightarrow\quad\langle x\rangle=\frac{\chi Z^*eE}{1-J\chi}.$$

The polarization is $Z^*e\langle x\rangle/v$ for cell volume $v$. Adding a background $\varepsilon_\infty=5$,

$$\varepsilon=\varepsilon_\infty+\frac{Z^{*2}e^2}{\varepsilon_0v}\,\frac{\chi}{1-J\chi},\qquad \frac{Z^{*2}e^2}{\varepsilon_0v}=14947\ \text{eV/nm}^2 .$$

This linear response is about the unpolarized state and requires $J\chi<1$.

Each run used 32 beads and 2000 independent walkers, with 150 burn-in and 600 measured steps at $s=0.9$. Error bars come from the scatter between walkers. The table gives sampled values in nm²/eV, and $\varepsilon$ from direct diagonalization of $H$.

| $T$ (K) | $\chi$ | $\beta\langle x^2\rangle$ | $\varepsilon$ |
|---|---|---|---|
| 30 | 0.01569(3) | 0.03301(3) | 798 |
| 77 | 0.01418(2) | 0.01733(2) | 594 |
| 300 | 0.00980(1) | 0.01002(1) | 266 |

Diagonalization gives $\chi=0.01566$, $0.01421$ and $0.00979$ nm²/eV, within two standard errors of the samples. The Trotter error of $\chi$ at 30 K is 0.317% for 16 beads and 0.080% for 32, relative to the continuum value. The ratio of 3.94 agrees with the $P^{-2}$ law.

At 30 K the sampled correlation falls from $85.3$ pm² at $\tau=0$ to $21.9$ pm² at $\tau=\beta/2$. One dominant transition explains both this fall and the ratio $\chi/(\beta\langle x^2\rangle)=0.475$. With $k_BT=2.585$ meV, $a=10.49/(2\times2.585)=2.03$. For a single spacing $C(\tau)\propto\cosh[(\beta/2-\tau)\Delta E]$, so $C(\beta/2)/C(0)=1/\cosh a=0.26$, against the sampled $0.257$; and $\tanh a/a=0.48$.

The permittivity at 30 K is

$$\varepsilon=5+\frac{14947\times0.015661}{1-45\times0.015661}=5+\frac{234.1}{0.2953}\approx798 .$$

Sampling gives $803\pm4$. The feedback magnifies a small relative error in $\chi$ by $1/(1-J\chi)\approx3.4$, turning 0.16% into about 0.5%.

Substituting $\beta\langle x^2\rangle$ for $\chi$ changes the physics. At 30 K, $J\beta\langle x^2\rangle=1.49$ while $J\chi=0.705$: the wrong quantity announces a ferroelectric instability that this mean-field model does not have. With $J$ fixed, the false transition lies at 50 K. At 77 K the substitution gives $\varepsilon=1191$ instead of 594; at 300 K it gives 277 instead of 266, an error of 4%. At 4 K, $\chi$ has levelled off at $0.0158$ nm²/eV and $\varepsilon=821$, while $\beta\langle x^2\rangle$ has grown to $0.240$ nm²/eV.

The gap should be averaged path by path. At 300 K it is $0.000216$ nm²/eV, close to its bound of $0.000217$, with an error below $10^{-6}$. Subtracting two separate runs, each with error $0.000014$, would leave an error of about $0.00002$, or 9% of the gap, because their centroid fluctuations would not cancel.

A second case has $k=-40$ eV/nm², a double well with a 4.0 meV barrier. The well is shallow: the harmonic zero-point energy of one minimum, $\tfrac12\sqrt{2|k|\Lambda}=5.9$ meV, exceeds the barrier, so this case does not test the deep-well regime. With $s=0.7$ and $\kappa$ deliberately set 30% above its self-consistent value, sampling at 30 K gives $\chi=0.0872(2)$ nm²/eV, against $0.0870$ from diagonalization; $\beta\langle x^2\rangle$ is $0.106$. The acceptance is 0.66, compared with 0.95 in the single well at 30 K. The statistical inefficiency, the number of successive samples worth one independent sample, is 7.8 instead of 1.8. Potential, $s$ and $\kappa$ all changed, so the loss cannot be assigned to one of them. Here $J\chi=3.9$ for the same $J$: the unpolarized state is unstable in mean field, and the formula for $\varepsilon$ no longer applies.

## How far the model is from a device

Bulk SrTiO$_3$ has a permittivity of roughly 300 at room temperature and of order $10^4$ at a few kelvin; thin films are usually well below the latter. The model's 266 and 821 are therefore film-like at low temperature, but they follow from chosen parameters and predict no particular film. Of the two corrections to the model's response computed here, the larger comes from the number of polar components: three components with an isotropic quartic term lower $\varepsilon$ at 30 K from 798 to 478. Treating one neighbour bond of strength $J/6$ explicitly gives 793. Long-range dipolar correlations, strain, defects and damping are not computed. For a 10 nm film on 0.5 nm of SiO$_2$ (permittivity 3.9), the series capacitance dominates: the stack permittivity is $10.5/(10/798+0.5/3.9)\approx75$, and the equivalent oxide thickness is 0.55 nm at 30 K, of which the interlayer contributes 0.50 nm. A film field of 0.05 MV/cm lowers the differential permittivity to 771. Without interface charge, continuity of displacement then puts 10 MV/cm across the SiO$_2$, about its rough breakdown strength. At 0.5 MV/cm the model gives 298, but the interlayer would have to carry 67 MV/cm, so that tuning range is out of reach in this stack. The interlayer is also a poor tunnel barrier: a zero-bias WKB estimate with a 3.1 eV barrier and mass $0.5\,m_e$ gives a transmission factor of about $2\times10^{-3}$, which is not yet a leakage current. The permittivity, barrier, mass and breakdown strength used for the interlayer are thick-oxide values; at 0.5 nm, only a couple of atomic layers, they are rough guides at best.

Values with more digits are in the numerical output below.

## Calculated quantities

```
hbar^2/m = 1.7417e-06 eV nm^2; mass 24 u
k = 40 eV/nm^2, g = 1.0e+05 eV/nm^4, J = 45 eV/nm^2
Z* = 7, cell edge 0.39 nm, eps_inf = 5
Z*^2 e^2/(eps0 v) = 14947 eV/nm^2
first level spacing = 10.49 meV
Trotter error of chi, 30 K: P=16 0.317 %, P=32 0.080 %, ratio 3.94
beads 32, walkers 2000, burn-in 150, measured sweeps 600
-- T = 30 K: kappa 65.3 eV/nm^2, acceptance 0.95, inefficiency 1.77
chi: PIMC 0.015691 +- 0.000025, diag. 0.015661 nm^2/eV
beta<x^2>: PIMC 0.033005 +- 0.000027, diag. 0.033021 nm^2/eV
gap: PIMC 0.017315 +- 0.000011, bound 0.021718 nm^2/eV
permittivity: PIMC 802.9 +- 4.4, diag. 797.9
J beta<x^2> = 1.486 > 1 (false instability), J chi = 0.705
<x(tau)x(0)>: tau=0 85.33 +- 0.07, tau=beta/2 21.89 +- 0.07 pm^2
-- T = 77 K: kappa 73.4 eV/nm^2, acceptance 0.94, inefficiency 1.52
chi: PIMC 0.014181 +- 0.000020, diag. 0.014212 nm^2/eV
beta<x^2>: PIMC 0.017325 +- 0.000020, diag. 0.017359 nm^2/eV
gap: PIMC 0.003144 +- 0.000002, bound 0.003297 nm^2/eV
permittivity: PIMC 590.8 +- 2.3, diag. 594.3
wrong permittivity from beta<x^2>: 1190.7
-- T = 300 K: kappa 111.3 eV/nm^2, acceptance 0.91, inefficiency 1.80
chi: PIMC 0.009803 +- 0.000014, diag. 0.009786 nm^2/eV
beta<x^2>: PIMC 0.010019 +- 0.000014, diag. 0.010002 nm^2/eV
gap: PIMC 0.000216 +- 0.000000, bound 0.000217 nm^2/eV
permittivity: PIMC 267.2 +- 0.7, diag. 266.4
wrong permittivity from beta<x^2>: 276.9
-- double well k = -40 eV/nm^2, 30 K: barrier 4.0 meV
chi: PIMC 0.08715 +- 0.00019, diag. 0.08699 nm^2/eV
beta<x^2> diag. 0.10642 nm^2/eV, acceptance 0.66, inefficiency 7.75
-- 4 K: chi 0.015793, beta<x^2> 0.24043 nm^2/eV, permittivity 821.0
false instability temperature = 50.0 K
-- neglected effects at 30 K; model permittivity 797.9
three mode components: permittivity 478
one explicit neighbour bond (J/6): permittivity 793.2
film field 0.05 MV/cm: permittivity 771.4, <x> 1.84 pm
  polarization 3.47 uC/cm2, SiO2 interlayer field 10.1 MV/cm
film field 0.5 MV/cm: permittivity 297.7, <x> 12.05 pm
  polarization 22.78 uC/cm2, SiO2 interlayer field 66.6 MV/cm
10 nm film + 0.5 nm SiO2 (eps 3.9): stack permittivity 74.6, EOT 0.549 nm
SiO2 WKB factor (3.1 eV, 0.5 m_e): 1.7e-03
```
